**Error propagation to the decomposition energy and the probability of a wrong stability verdict**

The signed decomposition energy $\Delta=E_c-H(E)$ of a compound $c$, with $H$ the convex hull of its competitors, is computed from erroneous energies as $\hat\Delta=\max_k(\Delta_k+v_k\cdot\varepsilon)$, where $k$ runs over the feasible simplices, $v_k$ holds $1$ for the compound and minus the lever-rule weights $w^{(k)}$ for the competitors, and $\varepsilon$ is the error vector with covariance $\Sigma$. The program asserts that the weights agree with linear programming, exact area ratios and finite differences, that the minimum over simplices equals the linear-programming and dual-plane hulls draw by draw, and that errors linear in composition cancel. Monte Carlo sampling of the dual-plane hull is asserted to match the one-facet mean and variance $v^T\Sigma v$, the switch probability, the Clark bias and width, the two-facet Gaussian orthant probability and its bounds, and the case in which only the compound is exact. Quadrature of the definitions is compared with the rate $\arctan(\sigma_\Delta/\tau)/\pi$, the limit $p(0)\langle|\delta|\rangle$ and the Gaussian posterior for a prior of mean $\mu$ and width $\tau$, and numerical minimisation of the one-facet variance with the formula for the budget shares that minimise it. The example is a model ternary with residual errors of 20 and elemental shifts of 100 meV/atom, for which $\sigma_1=23.32$ meV/atom and the switching bias is 1.09 meV/atom. The output shows a risk of 0.234 (one facet: 0.220) for a compound stable by 18 meV/atom, 0.161 (one facet: 0.173) for one unstable by 22 meV/atom, and 0.387 when the stable compound alone is made exact.

## Program and output

```python
# Error propagation to the signed decomposition energy D = E_c - H(E) of a compound c, where
# H(E) = min sum_i w_i E_i (w >= 0, sum_i w_i x_i = x_c) is the hull of the competitors.
# Under test: D_hat = max_k (D_k + v_k.eps), v_k = (-w_k, 1) over feasible simplices k;
# one-facet variance v.Sigma.v; cancellation of errors linear in composition; Clark moments;
# P(predicted stable) as a Gaussian orthant probability with bounds; population error rates;
# posterior risk; budget of least one-facet variance. x: atomic fractions, E, eps: meV/atom, Sigma: covariance,
# sig: independent residual s.d., s_eta: s.d. of elemental shifts eta (eps_i = eta.x_i + r_i).
import numpy as np, sympy as sp
from itertools import combinations
from scipy.optimize import linprog, minimize, brentq
from scipy.integrate import quad
from scipy.stats import norm
from scipy import constants as sc

rng = np.random.default_rng(7)
Phi, phi = norm.cdf, norm.pdf
U = "meV/atom"
names = ["A", "B", "C", "A2C", "BC", "AB2"]
counts = [[1,0,0],[0,1,0],[0,0,1],[2,0,1],[0,1,1],[1,2,0]]
X = np.array([np.array(c)/sum(c) for c in counts]); xc = np.ones(3)/3
Xall = np.vstack([X, xc])
E = np.array([0., 0., 0., -250., -480., -200.])
sig, s_eta, tau, mu0 = 20., 100., 100., 50.
Ec_st, Ec_un = -350., -310.
cov = lambda s: s**2*np.eye(7) + s_eta**2*Xall@Xall.T

W = []
for r in (1, 2, 3):
    for T in combinations(range(6), r):
        M = X[list(T)].T
        if np.linalg.matrix_rank(M, tol=1e-10) < r: continue
        w = np.linalg.lstsq(M, xc, rcond=None)[0]
        if np.abs(M@w-xc).max() < 1e-12 and w.min() > 1e-10:
            f = np.zeros(6); f[list(T)] = w; W.append(f)
W = np.array(sorted(W, key=lambda f: f@E)); Hk = W@E
V = np.hstack([-W, np.ones((len(W), 1))])

def hull_lp(e):
    return linprog(e, A_eq=X.T, b_eq=xc, bounds=(0, None), method="highs")
def hull_dual(En):  # highest plane mu.x lying below all phases; uses no lever weights
    best = np.full(len(En), -np.inf)
    for T in combinations(range(6), 3):
        M = X[list(T)]
        if abs(np.linalg.det(M)) < 1e-9: continue
        mu = En[:, list(T)]@np.linalg.inv(M).T
        ok = (mu@X.T <= En+1e-7).all(1)
        best = np.where(ok, np.maximum(best, mu@xc), best)
    assert np.isfinite(best).all()
    return best
def sample(S, n): return rng.standard_normal((n, 7))@np.linalg.cholesky(S).T
def p_stable2(Ec, S):
    d = Ec-Hk[:2]; C = V[:2]@S@V[:2].T; s = np.sqrt(np.diag(C)); r = C[0, 1]/s.prod(); h = -d/s
    return quad(lambda z: phi(z)*Phi((h[1]-r*z)/np.sqrt(1-r*r)), -12, h[0], epsabs=1e-12, limit=200)[0]
def clark(Ec, S):
    d = Ec-Hk[:2]; C = V[:2]@S@V[:2].T; th = np.sqrt(C[0,0]+C[1,1]-2*C[0,1]); a = (d[0]-d[1])/th
    m = d[0]*Phi(a)+d[1]*Phi(-a)+th*phi(a)
    m2 = (d[0]**2+C[0,0])*Phi(a)+(d[1]**2+C[1,1])*Phi(-a)+d.sum()*th*phi(a)
    return m, np.sqrt(m2-m*m), th, a
def bounds(Ec, S):
    z = (Ec-Hk)/np.sqrt(np.diag(V@S@V.T)); return 1-Phi(z).sum(), Phi(-z).min()

# lever weights: LP, exact area ratios, finite-difference gradient of the LP hull
lp = hull_lp(E); assert np.allclose(lp.x, W[0], atol=1e-8) and abs(lp.fun-Hk[0]) < 1e-7
act = [int(i) for i in np.nonzero(W[0])[0]]
P = [[sp.Rational(k, sum(counts[i])) for k in counts[i][:2]] for i in act]
area = lambda a, b, c: sp.Matrix([[b[0]-a[0], c[0]-a[0]], [b[1]-a[1], c[1]-a[1]]]).det()
for j in range(3):
    Q = list(P); Q[j] = [sp.Rational(1, 3)]*2
    assert abs(float(area(*Q)/area(*P))-W[0][act[j]]) < 1e-12
for i in range(6):
    h = np.eye(6)[i]*0.5
    assert abs(hull_lp(E+h).fun-hull_lp(E-h).fun-W[0][i]) < 1e-6
# sample by sample: minimum over facets = LP = dual; invariance to elemental shifts.
# The noise is comparable to the facet gaps so that several facets become the lowest one.
s_wide, n_wide = 250., 150
e = s_wide*rng.standard_normal((n_wide, 6)); hd = hull_dual(E+e)
n_seen = len(set(((E+e)@W.T).argmin(1).tolist()))
assert n_seen >= 3
assert np.allclose(((E+e)@W.T).min(1), hd, atol=1e-6)
for k in range(n_wide):
    eta = 500*rng.standard_normal(3)
    assert abs(hull_lp(E+e[k]+X@eta).fun-xc@eta-hd[k]) < 1e-5
# one-facet mean and variance for small errors: general and equicorrelated covariance
n = 200000; G = 0.3*rng.standard_normal((7, 7)); m = 0.5*rng.standard_normal(7); rho = 0.8
q = 1+W[0]@W[0]
Sg = G@G.T+1e-3*np.eye(7)
for S, var in ((Sg, V[0]@Sg@V[0]), ((1-rho)*np.eye(7)+rho, (1-rho)*q)):
    e = m+sample(S, n); d = Ec_st+e[:, 6]-hull_dual(E+e[:, :6])
    assert abs(d.var()/var-1) < 5*np.sqrt(2/n)
    assert abs(d.mean()-(Ec_st-Hk[0]+V[0]@m)) < 5*np.sqrt(var/n)
ww = (rng.dirichlet(np.full(3, .5), 50000)**2).sum(1)
assert 1/3 <= ww.min() < 0.34 and 0.99 < ww.max() <= 1

# full Monte Carlo at the example's error level
S = cov(sig); N = 600000; e = sample(S, N)
H = np.concatenate([hull_dual(E+b[:, :6]) for b in np.array_split(e, 6)])
sk = np.sqrt(np.diag(V@S@V.T)); rr = (V[0]@S@V[1])/(sk[0]*sk[1])
assert abs(sk[0]-sig*np.sqrt(q)) < 1e-8
dV = V[2:]-V[0]; rest = Phi(-(Hk[2:]-Hk[0])/np.sqrt(np.diag(dV@S@dV.T))).sum(); assert rest < 1e-9
form = e-e[:, :3]@Xall.T
assert np.allclose(form[:5000, 6]-hull_dual(E+form[:5000, :6]), e[:5000, 6]-H[:5000], atol=1e-6)
vf = sig**2*(1+(Xall**2).sum(1)); vf[:3] = 0
assert np.allclose(form.var(0)[3:]/vf[3:], 1, atol=5*np.sqrt(2/N))
naive = np.sqrt(V[0]**2@vf)
sw = np.mean(H < (E+e[:, :6])@W[0]-1e-6)
mc, sd, th, al = clark(Ec_st, S); g = Hk[1]-Hk[0]; bias = th*phi(al)-g*Phi(-al)
assert abs(sw-Phi(-al)) < 5*np.sqrt(.25/N)
d = Ec_st+e[:, 6]-H; bias_mc = d.mean()-(Ec_st-Hk[0])
assert abs(bias_mc-bias) < 5*sd/np.sqrt(N) and bias_mc > 10*sd/np.sqrt(N)
assert abs(d.std()/sd-1) < 5*np.sqrt(1/N)
res = {}
for lab, Ec in (("stable", Ec_st), ("unstable", Ec_un)):
    ps = p_stable2(Ec, S); pm = np.mean(Ec+e[:, 6]-H < 0); lo, hi = bounds(Ec, S)
    assert abs(ps-pm) < 5*np.sqrt(ps*(1-ps)/N) and lo <= pm <= hi
    one = Phi(-abs(Ec-Hk[0])/sk[0])
    res[lab] = (one, 1-ps, 1-pm, 1-hi, 1-lo) if Ec < Hk[0] else (one, ps, pm, max(lo, 0), hi)
assert res["stable"][2] > res["stable"][0] and res["unstable"][2] < res["unstable"][0]
# bounds and Jensen sign with larger errors, where more than two facets take part
Sb = cov(80.); eb = sample(Sb, n); Hb = hull_dual(E+eb[:, :6])
assert Hb.mean()+5*Hb.std()/np.sqrt(n) < Hk[0]
for Ec in (Ec_st, Ec_un, -450.):
    lo, hi = bounds(Ec, Sb); assert lo <= np.mean(Ec+eb[:, 6]-Hb < 0) <= hi
# mixed levels: compound exact, competitors unchanged
Sm = S.copy(); Sm[6, :] = 0; Sm[:, 6] = 0
s_mix = np.sqrt(V[0]@Sm@V[0]); p_mix = 1-p_stable2(Ec_st, Sm); dm = Ec_st-H
assert abs(dm.std()/clark(Ec_st, Sm)[1]-1) < 5*np.sqrt(1/N) and dm.std() > d.std()
assert abs(np.mean(dm > 0)-p_mix) < 5*np.sqrt(.25/N)
D0 = Ec_st-Hk[0]; need1 = abs(D0)/norm.ppf(.95)/np.sqrt(q)
need2 = brentq(lambda s: 1-p_stable2(Ec_st, cov(s))-.05, 2, 20); assert need2 < need1
en = sample(cov(need2), n)
assert abs(np.mean(Ec_st+en[:, 6]-hull_dual(E+en[:, :6]) > 0)-.05) < 5*np.sqrt(.0475/n)

# populations: integral over true D of prior times conditional chance of the wrong sign
def rate(mu, cdf, L):
    p = lambda x: phi((x-mu)/tau)/tau
    return (quad(lambda x: p(x)*cdf(-x), 0, L, epsabs=1e-13, limit=300)[0]
            + quad(lambda x: p(x)*(1-cdf(-x)), -L, 0, epsabs=1e-13, limit=300)[0])
s1 = sk[0]; gauss = lambda t: Phi(t/s1)
r0 = np.arctan(s1/tau)/np.pi; assert abs(rate(0, gauss, 20*s1)-r0) < 1e-9
p0 = phi(mu0/tau)/tau
lap = lambda b: (lambda t: .5*np.exp(t/b) if t < 0 else 1-.5*np.exp(-t/b))
rel = [rate(mu0, lap(b), 40*b)/(p0*b)-1 for b in (10., 5.)]
assert abs(rel[0]) < .01 and 3.8 < rel[0]/rel[1] < 4.2
mae = np.sqrt(2/np.pi)*np.exp(-.5)+1-2*Phi(-1)
assert abs(rate(mu0, lambda t: Phi(t-1), 20)/(p0*mae)-1) < .01
post = {}
for mu in (0., mu0):
    pm_, ps_ = (mu*s1**2+D0*tau**2)/(s1**2+tau**2), s1*tau/np.hypot(s1, tau)
    f = lambda x: phi((x-mu)/tau)*phi((D0-x)/s1)
    up, dn = quad(f, 0, 300, epsabs=1e-12)[0], quad(f, -300, 0, epsabs=1e-12)[0]
    assert abs(up/(up+dn)-Phi(pm_/ps_)) < 1e-8; post[mu] = (pm_, ps_, Phi(pm_/ps_))
# budget allocation against numerical minimisation
v = np.abs(V[0][act+[6]])
for a in (np.array([3., .5, 2., 1.5]), np.ones(4)):
    sh = lambda y: np.exp(np.append(y, 0))/np.exp(np.append(y, 0)).sum()
    o = minimize(lambda y: (v*v*a/sh(y)).sum(), np.zeros(3), method="BFGS", options={"gtol": 1e-8})
    t = v*np.sqrt(a)
    assert np.allclose(sh(o.x), t/t.sum(), atol=1e-4) and abs(o.fun/t.sum()**2-1) < 1e-7

kJ = 1e-6*sc.e*sc.N_A
print("competitors (%s): " % U+", ".join(f"{a} {b:.0f}" for a, b in zip(names, E)))
print(f"E(ABC): stable {Ec_st:.0f}, unstable {Ec_un:.0f} {U}")
print(f"residual s.d. {sig:.0f}, elemental-shift s.d. {s_eta:.0f} {U}")
for k, f in enumerate(W):
    print(f"facet {k+1}: "+" + ".join(f"{f[i]:.4f} {names[i]}" for i in np.nonzero(f)[0])
          + f"; H {Hk[k]:.2f}, sigma {sk[k]:.2f} {U}")
print(f"LP check: {n_wide} draws of s.d. {s_wide:.0f} {U} reach {n_seen} of {len(W)} facets")
print(f"1+sum w^2: facet 1 {q:.4f}, facet 2 {1+W[1]@W[1]:.4f}")
print(f"sigma_1 = {s1:.3f} {U} = {s1*kJ:.3f} kJ/(mol atoms)")
print("formation-energy s.d. A2C, BC, AB2, ABC: "+", ".join(f"{x:.2f}" for x in np.sqrt(vf[3:]))+" "+U)
print(f"naive sigma_1 with these taken independent: {naive:.2f} {U}")
print(f"gap g {g:.2f}, theta {th:.3f} {U}; alpha {al:.4f}; correlation r {rr:.4f}")
print(f"switch probability {Phi(-al):.4f} (MC {sw:.4f}); other facets bound {rest:.1e}")
print(f"bias {bias:.3f} (MC {bias_mc:.2f}) {U} = {bias*kJ:.3f} kJ/(mol atoms)")
print(f"s.d. of D_hat {sd:.3f} (MC {d.std():.2f}) {U}; MC samples {N}")
for lab, Ec in (("stable", Ec_st), ("unstable", Ec_un)):
    dd = Ec-Hk[:2]; o_ = res[lab]
    print(f"{lab}: D1 {dd[0]:.2f}, D2 {dd[1]:.2f} {U}; D1 = {dd[0]*kJ:.3f} kJ/(mol atoms)")
    print(f"  h1 {-dd[0]/sk[0]:.4f}, h2 {-dd[1]/sk[1]:.4f}")
    print(f"  P(wrong): one facet {o_[0]:.4f}, two facets {o_[1]:.4f}, MC {o_[2]:.4f}")
    print(f"  bounds on P(wrong): {o_[3]:.4f} to {o_[4]:.4f}")
print(f"5% risk: z {norm.ppf(.95):.4f}; residual s.d. needed {need1:.2f} (one facet), {need2:.2f} (two) {U}")
print(f"only ABC exact: sigma_1 {s_mix:.2f} {U}, P(wrong, stable) {p_mix:.4f}")
print(f"  parts of sigma_1: residual {sig*np.sqrt(q-1):.2f}, shift {s_eta*np.linalg.norm(xc):.2f} {U}")
print(f"prior tau {tau:.0f} {U}; E|delta| {s1*np.sqrt(2/np.pi):.2f} {U}")
print(f"mu 0: rate {r0:.4f}, p(0)E|delta| {phi(0)/tau*s1*np.sqrt(2/np.pi):.4f}, p(0) {phi(0)/tau:.6f} atom/meV")
print(f"mu {mu0:.0f}: rate {rate(mu0, gauss, 20*s1):.4f}, p(0)E|delta| {p0*s1*np.sqrt(2/np.pi):.4f}, p(0) {p0:.6f} atom/meV")
print(f"Laplace errors, scale 10 and 5 {U}: relative error of limit {rel[0]:.5f}, {rel[1]:.5f}")
for mu, (a, b, c) in post.items():
    print(f"computed D {D0:.0f}, mu {mu:.0f}: posterior mean {a:.2f}, s.d. {b:.2f} {U}, P(unstable) {c:.4f}")
print("optimal budget shares "+", ".join(f"{a} {b:.3f}" for a, b in zip([names[i] for i in act]+["ABC"], v/v.sum())))
print(f"sigma_1: equal shares {sig*np.sqrt(q):.2f}, optimal {sig*v.sum()/np.sqrt(len(v)):.2f} {U}")
print("every check passed")
```

Printed output:

```
competitors (meV/atom): A 0, B 0, C 0, A2C -250, BC -480, AB2 -200
E(ABC): stable -350, unstable -310 meV/atom
residual s.d. 20, elemental-shift s.d. 100 meV/atom
facet 1: 0.4000 A2C + 0.4000 BC + 0.2000 AB2; H -332.00, sigma 23.32 meV/atom
facet 2: 0.3333 A + 0.6667 BC; H -320.00, sigma 24.94 meV/atom
facet 3: 0.1667 B + 0.5000 A2C + 0.3333 BC; H -285.00, sigma 23.57 meV/atom
facet 4: 0.2500 C + 0.2500 A2C + 0.5000 AB2; H -162.50, sigma 23.45 meV/atom
facet 5: 0.3333 B + 0.1667 C + 0.5000 A2C; H -125.00, sigma 23.57 meV/atom
facet 6: 0.1667 A + 0.3333 C + 0.5000 AB2; H -100.00, sigma 23.57 meV/atom
facet 7: 0.3333 A + 0.3333 B + 0.3333 C; H 0.00, sigma 23.09 meV/atom
LP check: 150 draws of s.d. 250 meV/atom reach 7 of 7 facets
1+sum w^2: facet 1 1.3600, facet 2 1.5556
sigma_1 = 23.324 meV/atom = 2.250 kJ/(mol atoms)
formation-energy s.d. A2C, BC, AB2, ABC: 24.94, 24.49, 24.94, 23.09 meV/atom
naive sigma_1 with these taken independent: 27.46 meV/atom
gap g 12.00, theta 12.365 meV/atom; alpha 0.9705; correlation r 0.8709
switch probability 0.1659 (MC 0.1660); other facets bound 1.2e-16
bias 1.089 (MC 1.12) meV/atom = 0.105 kJ/(mol atoms)
s.d. of D_hat 23.296 (MC 23.31) meV/atom; MC samples 600000
stable: D1 -18.00, D2 -30.00 meV/atom; D1 = -1.737 kJ/(mol atoms)
  h1 0.7717, h2 1.2027
  P(wrong): one facet 0.2201, two facets 0.2339, MC 0.2340
  bounds on P(wrong): 0.2201 to 0.3376
unstable: D1 22.00, D2 10.00 meV/atom; D1 = 2.123 kJ/(mol atoms)
  h1 -0.9432, h2 -0.4009
  P(wrong): one facet 0.1728, two facets 0.1608, MC 0.1612
  bounds on P(wrong): 0.0000 to 0.1728
5% risk: z 1.6449; residual s.d. needed 9.38 (one facet), 9.37 (two) meV/atom
only ABC exact: sigma_1 58.97 meV/atom, P(wrong, stable) 0.3871
  parts of sigma_1: residual 12.00, shift 57.74 meV/atom
prior tau 100 meV/atom; E|delta| 18.61 meV/atom
mu 0: rate 0.0729, p(0)E|delta| 0.0742, p(0) 0.003989 atom/meV
mu 50: rate 0.0646, p(0)E|delta| 0.0655, p(0) 0.003521 atom/meV
Laplace errors, scale 10 and 5 meV/atom: relative error of limit -0.00735, -0.00187
computed D -18, mu 0: posterior mean -17.07, s.d. 22.71 meV/atom, P(unstable) 0.2262
computed D -18, mu 50: posterior mean -14.49, s.d. 22.71 meV/atom, P(unstable) 0.2617
optimal budget shares A2C 0.200, BC 0.200, AB2 0.100, ABC 0.500
sigma_1: equal shares 23.32, optimal 20.00 meV/atom
every check passed
```
